# Hull Depth and the First Phase at a Cobalt–Silicon Contact: verification in Python

```python
"""
Result under test: the compound with the lowest formation energy per atom need
not form first at a metal/silicon contact.
M = metal, S = silicon; alpha = M2S, beta = MS, third compound = MS2.
G: formation energy per formula unit (eV); V: volume per formula unit (nm^3).
n: formula units per area (nm^-2); L = n V: layer thickness (nm).
J_a: rate of M + MS -> M2S; J_b: rate of M2S + S -> 2 MS (nm^-2 s^-1).
cD: mobile-atom density times diffusion coefficient (nm^-1 s^-1).
kappa: forward interface rate (nm^-2 s^-1); u: driving energy / kT.
A thin, continuous beta layer grows only when alpha is thicker than
L* = cD_a [u_a + ln(1 - J*/kappa_a)] / J*,  J* = 2 kappa_b [1 - exp(-u_b)].
Narrow beta patches at the alpha/silicon contact can grow well below L*.
Energies and volumes are rough cobalt-silicide values; transport coefficients
and interface energies are round model parameters.
"""
import numpy as np
from scipy.constants import k, e
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, linprog, minimize_scalar
from scipy.spatial import ConvexHull

T = 700.0
kT = k * T / e
E_atom = np.array([-0.40, -0.50, -0.35])
G_a, G_b, G_c = E_atom * np.array([3, 2, 3])
V_a, V_b, V_c, V_M = 0.033, 0.022, 0.039, 0.011
D_a, D_b = 0.10, 0.010
kap_a, kap_b = 20.0, 0.50
cD_a, cD_b = 2 / V_a * D_a, 1 / V_b * D_b
film = 20.0
n_M = film / V_M
to_eV_nm2 = 1e-18 / e      # J/m^2 to eV/nm^2
to_eV_nm3 = 1e-27 / e      # J/m^3 to eV/nm^3

drive_a, drive_b = G_b - G_a, G_a - 2 * G_b
u_a, u_b = drive_a / kT, drive_b / kT


def flux(u, cD, L, kappa):
    """Flux through diffusion and a saturating interface step in series."""
    top = -kappa * np.expm1(-u)
    def balance(J):
        return J * L / cD - np.log1p(-J / kappa) - u
    if L <= 0 or balance(top) <= 0:
        return top
    return brentq(balance, 0, top, xtol=1e-16, rtol=1e-13)


def critical(ua, ub, kb=kap_b):
    """Closed formula for the critical alpha thickness."""
    Js = -2 * kb * np.expm1(-ub)
    if Js >= -kap_a * np.expm1(-ua):
        return 0.0
    return cD_a * (ua + np.log1p(-Js / kap_a)) / Js


def rates(t, n, kb=kap_b):
    Ja = flux(u_a, cD_a, max(n[0], 0) * V_a, kap_a)
    Jb = flux(u_b, cD_b, max(n[1], 0) * V_b, kb)
    return [Ja - Jb, 2 * Jb - Ja]


# Hull membership and equilibrium end states
x = np.array([0, 1/3, 1/2, 2/3, 1])
pts = np.column_stack([x, np.r_[0, E_atom, 0]])
assert set(ConvexHull(pts).vertices) == set(range(5))
G_all = np.array([0, 0, G_a, G_b, G_c])
atoms = np.array([[1, 0, 2, 1, 1], [0, 1, 1, 1, 2]])
rich = linprog(G_all, A_eq=atoms, b_eq=[1, 100]).x
equal = linprog(G_all, A_eq=atoms, b_eq=[1, 1]).x
assert abs(rich[4] - 1) < 1e-8 and abs(equal[3] - 1) < 1e-8
assert np.argmin(E_atom) == 1 and np.argmin([G_a/2, G_b, G_c]) == 2

# Driving energies from chemical potentials at the three interfaces
mu_ab = np.linalg.solve([[2, 1], [1, 1]], [G_a, G_b])
mu_bS = np.linalg.solve([[1, 1], [0, 1]], [G_b, 0])
assert np.isclose(0 - mu_ab[0], drive_a)
assert np.isclose(mu_ab[0] - mu_bS[0], drive_b)   # M mobile in beta
assert np.isclose(mu_bS[1] - mu_ab[1], drive_b)   # S mobile in beta
Ja_t, Jb_t = 1.7, 0.6
dn = np.array([Ja_t - Jb_t, 2 * Jb_t - Ja_t])
assert np.isclose(dn @ [G_a, G_b], -(Ja_t*drive_a + Jb_t*drive_b))
assert np.isclose(dn @ [2, 1], Ja_t) and np.isclose(dn.sum(), Jb_t)

# A diffusivity that varies with chemical potential enters through its average
# over the range across the layer. Elsewhere cD is held fixed even when that
# range changes, which is an assumption.
def end_mu(J):
    s = solve_ivp(lambda z, m: [-J / (cD_a * np.exp(0.5 * m[0]))],
                  (0, 10), [0.0], rtol=1e-9, atol=1e-11)
    return s.y[0, -1] + u_a
J_avg = cD_a * quad(lambda m: np.exp(0.5 * m), -u_a, 0)[0] / 10
J_shoot = brentq(end_mu, 0.5 * J_avg, 1.05 * J_avg)
assert abs(J_shoot / J_avg - 1) < 1e-5

# Critical thickness for a continuous thin layer: root of its growth rate, then
# its evolution in time
L_star = critical(u_a, u_b)
G_b_deep = 2 * (-0.55)
ua_deep, ub_deep = (G_b_deep - G_a) / kT, (G_a - 2 * G_b_deep) / kT
L_deep = critical(ua_deep, ub_deep)
for ua, ub, L_formula in [(u_a, u_b, L_star), (ua_deep, ub_deep, L_deep)]:
    root = brentq(lambda L: 2 * flux(ub, cD_b, 0, kap_b)
                  - flux(ua, cD_a, L, kap_a), 1e-4, 1e3)
    assert abs(root / L_formula - 1) < 1e-8

def seed_change(La, Lb, kb=kap_b, time=2.0):
    start = np.array([La / V_a, Lb / V_b])
    s = solve_ivp(rates, (0, time), start, args=(kb,), rtol=1e-8, atol=1e-9)
    return s.y[:, -1] - start
assert seed_change(0.9 * L_star, 0.05)[1] < 0
assert seed_change(1.1 * L_star, 0.05)[1] > 0
assert seed_change(0.05, 5.0)[0] > 0              # alpha seed survives
kb_fast = 12.0
assert critical(u_a, u_b, kb_fast) == 0
assert seed_change(0.1, 0.05, kb_fast, 0.1)[1] > 0

# Long-time ratio: interface steps fade and both layers remain
def ratio(Db_factor=1.0):
    s = Db_factor * cD_b * drive_b * V_a / (cD_a * drive_a * V_b)
    return (s - 1 + np.sqrt((s - 1)**2 + 8 * s)) / 2
long = solve_ivp(rates, (0, 1e10), [L_star / V_a, 0], method="LSODA",
                 rtol=1e-7, atol=1e-7)
r_long = long.y[1, -1] / long.y[0, -1]
assert long.success and abs(r_long / ratio() - 1) < 3e-3
thin_beta = ratio(1e-3) * V_b / V_a * L_star

# Finite metal film: three stages. Beta is assumed to start as a continuous
# layer at L*, and MS2 is left out by assumption.
u_alone = -G_a / 2 / kT
t1 = quad(lambda L: 2 / (V_a * flux(u_alone, cD_a, L, kap_a)), 0, L_star)[0]
J_before = flux(u_alone, cD_a, L_star, kap_a)
J_after = flux(u_a, cD_a, L_star, kap_a)
def metal_left(t, n):
    return n_M - 2 * n[0] - n[1]
metal_left.terminal = True
two = solve_ivp(rates, (0, 1e6), [L_star / V_a, 0], events=metal_left,
                rtol=1e-8, atol=1e-8)
assert two.status == 1
t2 = two.t[-1]
na2, nb2 = two.y[:, -1]
t3 = quad(lambda n: 1 / (2 * flux(u_b, cD_b, n * V_b, kap_b)), nb2, n_M)[0]
assert abs(na2 - (n_M - nb2) / 2) < 1e-5
t_all = t1 + t2 + t3
film_min = 2 * L_star / V_a * V_M

# Nucleation barriers: M2S and MS between pure M and S, MS2 at the MS/S contact.
# With the same interface energies, the barriers at the M2S/S contact are
# 4.23 eV for MS, too high to nucleate at 700 K, and only 0.03 eV for MS2.
def barrier(sigma, g):
    return 16 * np.pi * (sigma * to_eV_nm2)**3 / (3 * g**2)
def barrier_num(sigma, g):
    sg = sigma * to_eV_nm2
    f = minimize_scalar(lambda r: -(4*np.pi*r*r*sg - 4*np.pi*r**3*g/3),
                        bounds=(0, 3 * sg / g), method="bounded",
                        options={"xatol": 1e-10})
    return -f.fun
sig_a, sig_b, sig_c = 0.50, 0.70, 0.10
g_a, g_b = -G_a / V_a, -G_b / V_b
drive_c = G_b - G_c
g_c = drive_c / V_c
for sg, g in [(sig_a, g_a), (sig_b, g_b), (sig_c, g_c)]:
    assert abs(barrier_num(sg, g) / barrier(sg, g) - 1) < 1e-7
sig_ratio = (g_b / g_a)**(2 / 3)
sig_equal = brentq(lambda q: barrier_num(q, g_b) - barrier_num(sig_a, g_a),
                   0.3, 1.0)
assert abs(sig_equal / sig_a / sig_ratio - 1) < 1e-6
B_a, B_b, B_c = barrier(sig_a, g_a), barrier(sig_b, g_b), barrier(sig_c, g_c)
assert B_a < B_b and g_b > g_a
B_c2 = barrier(sig_c, 2 * g_c)
r_a = 2 * sig_a * to_eV_nm2 / g_a
r_c = 2 * sig_c * to_eV_nm2 / g_c
N_a = 4 * np.pi * r_a**3 / V_a
N_c = 4 * np.pi * r_c**3 / V_c
a = (V_b / 2)**(1 / 3)
def nuclei(B):
    """Order of magnitude on 1 um^2 of MS/S, with attachment frequency D_b/a^2."""
    return 1e6 / a**2 * D_b / a**2 * np.exp(-B / kT) * t_all

# Sizes of neglected effects
dS = 0.20                         # assumed entropy uncertainty, k_B per atom
shift = 5 * dS                    # worst shift of u_a, opposite signs
L_low, L_high = critical(u_a - shift, u_b), critical(u_a + shift, u_b)
strain = 200e9 * 0.01**2 * to_eV_nm3
B_c_strain = barrier(sig_c, g_c - strain)
heat = n_M * (-G_b) * e * 1e18
warming = heat / (2.0e6 * 0.7e-3)

print(f"Temperature {T:.0f} K; kT = {kT:.4f} eV")
print("Rough energies M2S, MS, MS2:", E_atom, "eV/atom")
print(f"Per formula unit: {G_a:.2f}, {G_b:.2f}, {G_c:.2f} eV")
print(f"Per metal atom: {G_a/2:.2f}, {G_b:.2f}, {G_c:.2f} eV")
print(f"Volumes M2S, MS, MS2, M: {V_a}, {V_b}, {V_c}, {V_M} nm^3")
print(f"Diffusion coefficients alpha, beta: {D_a}, {D_b} nm^2/s")
print(f"cD alpha, beta: {cD_a:.3f}, {cD_b:.4f} nm^-1 s^-1")
print(f"Interface rates alpha, beta: {kap_a}, {kap_b} nm^-2 s^-1")
print(f"Driving energies alpha, beta: {drive_a:.2f}, {drive_b:.2f} eV")
print(f"Driving energies / kT: {u_a:.3f}, {u_b:.3f}")
print(f"J* = {-2*kap_b*np.expm1(-u_b):.5f} nm^-2 s^-1")
print(f"Largest alpha flux = {-kap_a*np.expm1(-u_a):.2f} nm^-2 s^-1")
print(f"Critical alpha thickness L* = {L_star:.2f} nm = {L_star*1e-9:.3e} m")
print(f"L* with beta at {G_b_deep/2:.2f} eV/atom = {L_deep:.2f} nm")
print(f"Fast beta interface {kb_fast:.0f} nm^-2 s^-1: L* = "
      f"{critical(u_a, u_b, kb_fast):.1f} nm")
print(f"Metal film {film:.0f} nm; {n_M:.0f} metal atoms/nm^2")
print(f"Metal film used up at L*: {film_min:.2f} nm")
print(f"Driving energy for alpha alone: {-G_a/2:.2f} eV")
print(f"Metal flux at L* before, after beta: {J_before:.3f}, {J_after:.3f}"
      " nm^-2 s^-1")
print(f"Stage 1, alpha alone: {t1:.1f} s")
print(f"Stage 2, both grow: {t2:.1f} s")
print(f"End stage 2 alpha, beta: {na2*V_a:.2f}, {nb2*V_b:.2f} nm")
print(f"Stage 3, beta consumes alpha: {t3:.0f} s")
print(f"Total time {t_all:.0f} s = {t_all/60:.1f} min")
print(f"Final beta thickness: {n_M*V_b:.2f} nm")
print(f"Long-time n_beta/n_alpha formula, integration: {ratio():.4f}, "
      f"{r_long:.4f}")
print(f"Long-time thickness ratio beta/alpha: {ratio()*V_b/V_a:.4f}")
print(f"Pure diffusion, D_beta/1000: beta beside L* = {thin_beta:.4f} nm")
print(f"Interface energies M2S, MS, MS2: {sig_a}, {sig_b}, {sig_c} J/m^2")
print(f"Energy gain per volume M2S, MS from M + S, MS2 from MS + S: {g_a:.2f}, {g_b:.2f}, "
      f"{g_c:.3f} eV/nm^3")
print(f"Interface-energy ratio for equal barriers: {sig_ratio:.3f}")
print(f"Barriers between pure M and S for M2S, MS: {B_a:.3f}, {B_b:.3f} eV")
print(f"Boltzmann factor ratio M2S/MS: {np.exp((B_b-B_a)/kT):.0f}")
print(f"M2S critical radius {r_a:.3f} nm; atoms in nucleus {N_a:.1f}")
print(f"MS2 driving energy at MS/S: {drive_c:.3f} eV per formula unit")
print(f"MS2 barrier {B_c:.2f} eV; radius {r_c:.2f} nm; atoms {N_c:.0f}")
print(f"MS2 nuclei on 1 um^2 of MS/S contact in total time: {nuclei(B_c):.0e}")
print(f"Doubled MS2 driving: barrier {B_c2:.2f} eV, nuclei {nuclei(B_c2):.0e}")
print(f"Entropy uncertainty {dS:.2f} k_B/atom: L* = {L_low:.1f} to "
      f"{L_high:.1f} nm")
print(f"Same entropy, largest MS2 driving shift: {shift*kT:.3f} eV")
print(f"1% biaxial strain, biaxial modulus 200 GPa: {strain:.3f} eV/nm^3")
print(f"Strain energy / alpha driving energy: {100*strain*V_a/drive_a:.1f} %")
print(f"MS2 barrier with strain: {B_c_strain:.2f} eV")
print(f"Heat released to full MS: {heat:.0f} J/m^2")
print(f"Warming of 0.7 mm wafer at 2.0 MJ/(m^3 K): {warming:.2f} K")
print("ALL CHECKS PASSED")
```

Running it gives:

```
Temperature 700 K; kT = 0.0603 eV
Rough energies M2S, MS, MS2: [-0.4  -0.5  -0.35] eV/atom
Per formula unit: -1.20, -1.00, -1.05 eV
Per metal atom: -0.60, -1.00, -1.05 eV
Volumes M2S, MS, MS2, M: 0.033, 0.022, 0.039, 0.011 nm^3
Diffusion coefficients alpha, beta: 0.1, 0.01 nm^2/s
cD alpha, beta: 6.061, 0.4545 nm^-1 s^-1
Interface rates alpha, beta: 20.0, 0.5 nm^-2 s^-1
Driving energies alpha, beta: 0.20, 0.80 eV
Driving energies / kT: 3.316, 13.262
J* = 1.00000 nm^-2 s^-1
Largest alpha flux = 19.27 nm^-2 s^-1
Critical alpha thickness L* = 19.78 nm = 1.978e-08 m
L* with beta at -0.55 eV/atom = 9.74 nm
Fast beta interface 12 nm^-2 s^-1: L* = 0.0 nm
Metal film 20 nm; 1818 metal atoms/nm^2
Metal film used up at L*: 13.19 nm
Driving energy for alpha alone: 0.60 eV
Metal flux at L* before, after beta: 2.997, 1.000 nm^-2 s^-1
Stage 1, alpha alone: 208.0 s
Stage 2, both grow: 752.9 s
End stage 2 alpha, beta: 27.79, 2.94 nm
Stage 3, beta consumes alpha: 3305 s
Total time 4266 s = 71.1 min
Final beta thickness: 40.00 nm
Long-time n_beta/n_alpha formula, integration: 0.7127, 0.7127
Long-time thickness ratio beta/alpha: 0.4752
Pure diffusion, D_beta/1000: beta beside L* = 0.0119 nm
Interface energies M2S, MS, MS2: 0.5, 0.7, 0.1 J/m^2
Energy gain per volume M2S, MS from M + S, MS2 from MS + S: 36.36, 45.45, 1.282 eV/nm^3
Interface-energy ratio for equal barriers: 1.160
Barriers between pure M and S for M2S, MS: 0.385, 0.676 eV
Boltzmann factor ratio M2S/MS: 125
M2S critical radius 0.172 nm; atoms in nucleus 1.9
MS2 driving energy at MS/S: 0.050 eV per formula unit
MS2 barrier 2.48 eV; radius 0.97 nm; atoms 297
MS2 nuclei on 1 um^2 of MS/S contact in total time: 2e-08
Doubled MS2 driving: barrier 0.62 eV, nuclei 6e+05
Entropy uncertainty 0.20 k_B/atom: L* = 13.7 to 25.8 nm
Same entropy, largest MS2 driving shift: 0.060 eV
1% biaxial strain, biaxial modulus 200 GPa: 0.125 eV/nm^3
Strain energy / alpha driving energy: 2.1 %
MS2 barrier with strain: 3.04 eV
Heat released to full MS: 291 J/m^2
Warming of 0.7 mm wafer at 2.0 MJ/(m^3 K): 0.21 K
ALL CHECKS PASSED
```
